**Substrate screening: quasiparticle gap against optical gap**

The program tests that a substrate shifts a monolayer's quasiparticle gap by ΔW(0) = −(C/r0) ln κ, while the optical gap keeps a much smaller redshift. Here ΔW is the change in screened repulsion, C = e²/(4πε0), r0 is the sheet's screening length, and κ is the mean dielectric constant of its two sides. It asserts agreement between Gaussian-basis and grid solutions for the exciton, between the integrated slope formula and the direct optical shift, and the bounds on the redshift. Separate assertions compare the charging energy with exact diagonalization of a two-site model, the static self-energy with sums over electron configurations, and the slab formula with a numerical Poisson solution. For rough MoS2-on-silica parameters, the quasiparticle gap falls by 158 meV, the binding by 127 meV and the optical gap by 30 meV. Finite thickness reduces the optical shift to 16 meV, and a 0.3 nm air gap reduces it to 5 meV. The static-lattice and free-carrier figures are limiting cases, not predictions.

## Program and output

```python
"""Why a substrate lowers a monolayer's quasiparticle gap much more than its
optical gap.

Result under test: the substrate changes the screened repulsion W by DW(rho)<0.
  quasiparticle gap shift = DW(0) = -(C/r0) ln(kappa)   (thin sheet)
  optical gap shift       = DW(0) - <DW(rho)> over the exciton, to first order
Symbols: C = e^2/(4 pi eps0) in eV nm; r0 = sheet screening length in nm;
kappa = mean dielectric constant of the two sides; mu = reduced mass / m0;
w(q) = inverse screening function, W(q) = 2 pi C w(q)/q.
Energies in eV and lengths in nm inside the program.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal, solveh_banded
from scipy.special import struve, y0

C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
K = sc.hbar**2 / (sc.m_e * sc.e) * 1e18          # hbar^2/m0 in eV nm^2
kT = sc.k * 300 / sc.e

# Rough round parameters: monolayer MoS2 on silica
r0, mu, gap_vac, thick, air = 4.0, 0.25, 2.5, 0.6, 0.3
eps_fast, eps_static, omega_sub = 2.1, 3.9, 10.0
kappa = (1 + eps_fast) / 2


def half_line(n, scale=1.0):
    """Gauss-Legendre nodes and weights mapped to 0..infinity."""
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    return scale * x / (1 - x), scale * w / (1 - x)**2


q, wq = half_line(400)


def sheet(kap):
    return 1 / (kap + r0 * q)


# ---------- exciton in a Gaussian basis, for any screening w(q) ----------
alpha = np.geomspace(0.005, 100, 14)
P = alpha[:, None] + alpha[None, :]
norm = np.sqrt(2 * alpha / np.pi)
NN = np.outer(norm, norm)
S = NN * np.pi / P
GAUSS = np.exp(-q**2 / (4 * P[:, :, None]))


def exciton(w, mass=mu):
    """Return 1s and 2s binding, mean radius and form factor F(q) of 1s."""
    T = K / (2 * mass) * NN * 4 * np.outer(alpha, alpha) * np.pi / P**2
    V = -C * S * (GAUSS @ (wq * w))
    E, vec = eigh(T + V, S)
    cc = np.outer(vec[:, 0], vec[:, 0])
    radius = np.sum(cc * NN * np.pi**1.5 / (2 * P**1.5))
    F = np.einsum('ij,ijq->q', cc * S, GAUSS)
    return -E[0], -E[1], radius, F


def shifts(w_new, w_old, mass=mu):
    """Changes of quasiparticle gap, 1s binding and optical gap."""
    dgap = C * np.sum(wq * (w_new - w_old))
    dbind = exciton(w_new, mass)[0] - exciton(w_old, mass)[0]
    return dgap, dbind, dgap - dbind


# ---------- real-space potential and finite-difference exciton ----------
def W_real(rho, kap):
    x = kap * rho / r0
    return C * np.pi / (2 * r0) * (struve(0, x) - y0(x))


def exciton_grid(kap, h=0.004, n=5000):
    i = np.arange(1, n + 1)
    rho = (i - 0.5) * h
    A = K / (2 * mu)
    diag = 2 * A / h**2 - W_real(rho, kap)
    off = -A * i[:-1] * h / (h**2 * np.sqrt(rho[:-1] * rho[1:]))
    return -eigh_tridiagonal(diag, off, eigvals_only=True,
                             select='i', select_range=(0, 1))


b1, b1_2s, rad1, F1 = exciton(sheet(1))
bk, bk_2s, radk, Fk = exciton(sheet(kappa))
for kap, pair in ((1, (b1, b1_2s)), (kappa, (bk, bk_2s))):
    assert np.allclose(exciton_grid(kap), pair, atol=5e-4)

dgap, dbind, dopt = shifts(sheet(kappa), sheet(1))
assert abs(dgap + C / r0 * np.log(kappa)) < 1e-8
assert abs(W_real(1e-6, kappa) - W_real(1e-6, 1) - dgap) < 1e-5
assert dgap < dbind < 0 and dopt < 0 and abs(dopt) < 0.4 * abs(dgap)

# Slope formula integrated over kappa must give the full optical shift
x, wx = np.polynomial.legendre.leggauss(6)
path = 0.0
for xi, wi in zip(x, wx):
    kap = 1 + (kappa - 1) * (xi + 1) / 2
    F = exciton(sheet(kap))[3]
    path -= wi * (kappa - 1) / 2 * C * np.sum(wq * (1 - F) * sheet(kap)**2)
assert abs(path - dopt) < 1e-5

# Two-sided variational bounds and the linear bound on the redshift
drop = sheet(1) - sheet(kappa)
low = C * np.sum(wq * drop * (1 - F1))
high = C * np.sum(wq * drop * (1 - Fk))
linear = C * (kappa - 1) * radk / r0**2
assert low <= -dopt <= high <= linear

# Size of the exciton controls the cancellation
masses = (0.05, 0.25, 1.25)
size_rows = []
for m in masses:
    s = shifts(sheet(kappa), sheet(1), m)
    size_rows.append((m, exciton(sheet(1), m)[2], s[2] / s[0]))
assert size_rows[0][2] > size_rows[1][2] > size_rows[2][2]
dopt_2s = dgap - (bk_2s - b1_2s)
assert dopt_2s < dopt

# ---------- carriers on two sites coupled to quantum substrate modes ----------
sx, sz, I2 = np.array([[0, 1], [1, 0.]]), np.diag([1., -1.]), np.eye(2)
hop, attract, lam_s, lam_a, nb = 0.3, 0.5, 0.06, 0.015, 6
num = np.diag(np.arange(nb) * 1.0)
X = np.diag(np.sqrt(np.arange(1, nb)), 1)
X = X + X.T
Ib = np.eye(nb)


def kron3(a, b, c):
    return np.kron(np.kron(a, b), c)


def ground(H_el, even, odd, omega):
    """Lowest energy; mode 1 sees total charge, mode 2 its difference."""
    one = np.eye(len(H_el))
    H = kron3(H_el, Ib, Ib)
    H = H + omega * (kron3(one, num, Ib) + kron3(one, Ib, num))
    H = H + np.sqrt(lam_s * omega) * kron3(even, X, Ib)
    H = H + np.sqrt(lam_a * omega) * kron3(odd, Ib, X)
    return np.linalg.eigvalsh(H)[0]


ze, zh = np.kron(sz, I2), np.kron(I2, sz)
H_pair = -hop * (np.kron(sx, I2) + np.kron(I2, sx))
H_pair = H_pair - attract * (np.eye(4) + ze @ zh) / 2
bare_pair = np.linalg.eigvalsh(H_pair)[0]
static_pair = np.linalg.eigvalsh(H_pair - lam_a * (ze - zh) @ (ze - zh))[0]
errors = []
for om in (10.0, 20.0):
    e_el = ground(-hop * sx, I2, sz, om)
    e_ho = ground(-hop * sx, -I2, -sz, om)
    recoil = -hop - lam_s - lam_a * om / (om + 2 * hop)
    assert abs(e_el - recoil) < 1e-5 and abs(e_ho - recoil) < 1e-5
    e_pair = ground(H_pair, 0 * ze, ze - zh, om)
    errors.append(e_pair - static_pair)
    if om == 10.0:
        two_gap = e_el + e_ho + 2 * hop
        two_opt = e_pair - bare_pair
assert abs(two_gap + 2 * (lam_s + lam_a)) < 0.003
assert 0 < errors[0] < 0.003 and 0.42 < errors[1] / errors[0] < 0.62

# ---------- static self-energy against explicit configuration sums ----------
ns, nocc = 8, 4
H1 = np.diag([(-1.0)**i for i in range(ns)])
H1 = H1 - 0.7 * (np.eye(ns, k=1) + np.eye(ns, k=-1))
orb = np.linalg.eigh(H1)[1]
dist = np.abs(np.subtract.outer(np.arange(ns), np.arange(ns)))
DV = -0.1 * np.exp(-dist / 6.0)
n_ref = np.sum(orb[:, :nocc]**2, axis=1)


def environment_energy(occupied):
    total = 0.0
    for conf in combinations(range(ns), len(occupied)):
        amp = np.linalg.det(orb[np.ix_(conf, occupied)])
        dn = -n_ref.copy()
        dn[list(conf)] += 1
        total += amp**2 * 0.5 * dn @ DV @ dn
    return total


def sigma_shift(n):
    terms = [(orb[:, n] * orb[:, m]) @ DV @ (orb[:, n] * orb[:, m])
             for m in range(ns)]
    return 0.5 * (sum(terms[nocc:]) - sum(terms[:nocc]))


e0 = environment_energy(list(range(nocc)))
add = environment_energy(list(range(nocc + 1))) - e0
remove = environment_energy(list(range(nocc - 1))) - e0
assert abs(add - sigma_shift(nocc)) < 1e-10
assert abs(-remove - sigma_shift(nocc - 1)) < 1e-10
assert add < 0 and remove < 0


# ---------- finite thickness and air gap ----------
eps_layer = r0 / thick + np.sqrt((r0 / thick)**2 + 1)


def slab(qq, eps_sub, gap):
    """w(q) at mid-plane of a slab; 'gap' of vacuum above the substrate."""
    t = np.tanh(qq * gap)
    below = (eps_sub + t) / (1 + eps_sub * t)
    up = (eps_layer - 1) / (eps_layer + 1)
    dn = (eps_layer - below) / (eps_layer + below)
    E = np.exp(-qq * thick)
    return (1 + up * E) * (1 + dn * E) / (eps_layer * (1 - up * dn * E**2))


def slab_poisson(qv, eps_sub, gap, h=0.01):
    n = int(round(12 / qv / h))
    mid = (np.arange(-n - 1, n + 1) + 0.5) * h
    eps = np.where(np.abs(mid) < thick / 2, eps_layer, 1.0)
    eps[mid < -thick / 2 - gap] = eps_sub
    both = eps[:-1] + eps[1:]
    bands = np.zeros((2, 2 * n + 1))
    bands[1] = both / h + qv**2 * h * both / 2
    bands[0, 1:] = -eps[1:-1] / h
    source = np.zeros(2 * n + 1)
    source[n] = 1
    return 2 * qv * solveh_banded(bands, source)[n]


for qv in (0.3, 1.5):
    for gap in (0.0, air):
        exact = slab_poisson(qv, eps_fast, gap)
        assert abs(slab(qv, eps_fast, gap) / exact - 1) < 1e-3
q_small = 1e-4
assert abs((1 / slab(q_small, 1.0, 0.0) - 1) / q_small / r0 - 1) < 1e-2
s_touch = shifts(slab(q, eps_fast, 0.0), slab(q, 1.0, 0.0))
s_air = shifts(slab(q, eps_fast, air), slab(q, 1.0, 0.0))
assert abs(dgap) > abs(s_touch[0]) > abs(s_air[0])
assert s_air[2] / s_air[0] < dopt / dgap

# ---------- band mixing: massive Dirac bands of the same mass and gap ----------
mix_length = np.sqrt(K / (mu * gap_vac))


def dirac_optical(L, a):
    """First-order optical shift with a 1s state of mean radius a."""
    k, wk = half_line(70, 1 / a)
    p, wp = half_line(120)
    ang = (np.arange(64) + 0.5) * 2 * np.pi / 64
    k3, p3 = k[:, None, None], p[None, :, None]
    z = k3 + p3 * np.exp(1j * ang)[None, None, :]
    kk = np.abs(z)
    phase = z / kk
    c1, c2 = 1 / np.sqrt(1 + (k3 * L)**2), 1 / np.sqrt(1 + (kk * L)**2)
    dot = c1 * c2 * (1 + k3 * kk * L**2 * phase.real)
    over = np.sqrt((1 + c1) * (1 + c2)) / 2
    over = over + np.sqrt((1 - c1) * (1 - c2)) / 2 * phase
    amp = np.sqrt(8 * np.pi) * a
    f1, f2 = amp * (1 + (k3 * a)**2)**-1.5, amp * (1 + (kk * a)**2)**-1.5
    inner = np.mean(f1**2 * dot - f1 * f2 * (over**2).real, axis=2)
    dw = 1 / (kappa + r0 * p) - 1 / (1 + r0 * p)
    return C * np.sum((wk * k / (2 * np.pi))[:, None] * inner * wp * dw)


F_hyd = (1 + (q * rad1 / 2)**2)**-1.5
first_order = -C * np.sum(wq * drop * (1 - F_hyd))
assert abs(dirac_optical(0.0, rad1) / first_order - 1) < 5e-3
dirac_opt = dirac_optical(mix_length, rad1)
dirac_gap = -C * np.sum(wq * drop / np.sqrt(1 + (q * mix_length)**2))
assert dgap < dirac_gap < 0

# ---------- finite speed of substrate electrons; residual carriers ----------
recoil_energy = K * q**2 / (2 * 2 * mu)
gap_dyn = -C * np.sum(wq * drop * omega_sub / (omega_sub + recoil_energy))
density = 1e11 * 1e-14
q_screen = 2 * np.pi * C * density / kT
w_doped = q / (kappa * q + r0 * q**2 + q_screen)
s_doped = shifts(w_doped, sheet(kappa))
q_x = 1 / radk
plasmon = np.sqrt(2 * np.pi * C * density * q_x * K / (2 * mu)
                  / (kappa + r0 * q_x))

# ---------- output ----------
m = 1000


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


show("C = e^2/(4 pi eps0)", C, "eV nm", 4)
print(f"inputs: r0 {r0} nm, mu {mu} m0, vacuum gap {gap_vac} eV")
print(f"inputs: thickness {thick} nm, air gap {air} nm")
print(f"silica constant: fast {eps_fast}, static {eps_static}")
show("kappa on silica (fast)", kappa, "", 3)
show("C/r0", m * C / r0, "meV")
show("1s binding, vacuum", m * b1, "meV")
show("1s binding, silica", m * bk, "meV")
show("mean e-h distance, vacuum", rad1, "nm", 3)
show("mean e-h distance, silica", radk, "nm", 3)
show("r0/kappa on silica", r0 / kappa, "nm", 2)
show("quasiparticle gap shift", m * dgap, "meV")
show("binding change", m * dbind, "meV")
show("optical gap shift", m * dopt, "meV")
show("optical/quasiparticle shift", dopt / dgap, "", 3)
show("quasiparticle gap on silica", gap_vac + dgap, "eV", 3)
show("optical gap, vacuum", gap_vac - b1, "eV", 3)
show("optical gap, silica", gap_vac + dgap - bk, "eV", 3)
show("redshift lower bound", m * low, "meV")
show("redshift upper bound", m * high, "meV")
show("redshift linear bound", m * linear, "meV")
show("2s transition shift", m * dopt_2s, "meV")
for rho in (1.0, 3.0, 10.0):
    show(f"DW at {rho:.0f} nm",
         m * (W_real(rho, kappa) - W_real(rho, 1)), "meV")
print("mass (m0), vacuum e-h distance (nm), optical/qp shift:")
for row in size_rows:
    print(f"  {row[0]:.2f}  {row[1]:.2f}  {row[2]:.3f}")
print("substrate eps: qp, binding, optical shifts (meV), ratio")
for eps in (eps_fast, eps_static, 10.0):
    s = shifts(sheet((1 + eps) / 2), sheet(1))
    print(f"  {eps:.1f}: {m*s[0]:.1f} {m*s[1]:.1f} {m*s[2]:.1f}"
          f" {s[2]/s[0]:.3f}")
print(f"two-site model: hop {hop}, attraction {attract}, mode 10 eV")
print(f"  couplings even {m*lam_s:.0f}, odd {m*lam_a:.0f} meV")
print(f"  gap shift {m*two_gap:.1f}, pair shift {m*two_opt:.1f} meV")
print(f"  static-limit pair shift {m*(static_pair-bare_pair):.1f} meV")
show("slab dielectric constant", eps_layer, "", 2)
for name, s in (("slab in contact", s_touch), ("slab with air gap", s_air)):
    print(f"{name}: qp {m*s[0]:.1f}, optical {m*s[2]:.1f} meV,"
          f" ratio {s[2]/s[0]:.3f}")
show("band-mixing length", mix_length, "nm", 3)
show("qp shift with band mixing", m * dirac_gap, "meV")
show("optical, first order, no mixing", m * first_order, "meV")
show("optical, first order, mixing", m * dirac_opt, "meV")
show("qp shift, 10 eV substrate mode", m * gap_dyn, "meV")
print("carriers 1e11 cm^-2, 300 K, static limit, extra shifts:")
print(f"  qp {m*s_doped[0]:.1f}, optical {m*s_doped[2]:.1f} meV")
show("small-q plasmon formula, not valid at exciton q", m * plasmon, "meV")
show("thermal energy at 300 K", m * kT, "meV")
print("OK")
```

Printed output:

```
C = e^2/(4 pi eps0): 1.4400 eV nm
inputs: r0 4.0 nm, mu 0.25 m0, vacuum gap 2.5 eV
inputs: thickness 0.6 nm, air gap 0.3 nm
silica constant: fast 2.1, static 3.9
kappa on silica (fast): 1.550 
C/r0: 360.0 meV
1s binding, vacuum: 570.0 meV
1s binding, silica: 442.6 meV
mean e-h distance, vacuum: 0.904 nm
mean e-h distance, silica: 0.946 nm
r0/kappa on silica: 2.58 nm
quasiparticle gap shift: -157.8 meV
binding change: -127.4 meV
optical gap shift: -30.4 meV
optical/quasiparticle shift: 0.193 
quasiparticle gap on silica: 2.342 eV
optical gap, vacuum: 1.930 eV
optical gap, silica: 1.900 eV
redshift lower bound: 29.9 meV
redshift upper bound: 30.9 meV
redshift linear bound: 46.8 meV
2s transition shift: -69.3 meV
DW at 1 nm: -123.5 meV
DW at 3 nm: -87.6 meV
DW at 10 nm: -42.6 meV
mass (m0), vacuum e-h distance (nm), optical/qp shift:
  0.05  2.23  0.354
  0.25  0.90  0.193
  1.25  0.38  0.097
substrate eps: qp, binding, optical shifts (meV), ratio
  2.1: -157.8 -127.4 -30.4 0.193
  3.9: -322.6 -247.1 -75.5 0.234
  10.0: -613.7 -414.0 -199.7 0.325
two-site model: hop 0.3, attraction 0.5, mode 10 eV
  couplings even 60, odd 15 meV
  gap shift -148.3, pair shift -17.5 meV
  static-limit pair shift -19.1 meV
slab dielectric constant: 13.41 
slab in contact: qp -142.7, optical -16.4 meV, ratio 0.115
slab with air gap: qp -105.2, optical -4.9 meV, ratio 0.046
band-mixing length: 0.349 nm
qp shift with band mixing: -144.5 meV
optical, first order, no mixing: -29.4 meV
optical, first order, mixing: -18.0 meV
qp shift, 10 eV substrate mode: -151.7 meV
carriers 1e11 cm^-2, 300 K, static limit, extra shifts:
  qp -170.1, optical -9.4 meV
small-q plasmon formula, not valid at exciton q: 15.9 meV
thermal energy at 300 K: 25.9 meV
OK
```
